# The contact shift and the collapse of the hyperfine multiplet: test program

```python
"""Contact shift of a nucleus I=1/2 coupled to a fast-relaxing electron spin S.

Result under test:  delta = A g muB S(S+1) / (3 hbar gamma k T)
for H = g muB B Sz - hbar gamma B Iz + A S.I, with A an energy.
The hyperfine multiplet collapses when tau = |A| T1e / hbar << 1.
beta = g muB B / (k T); T1e = decay time of the fluctuations of Sz.
Energies are handled as frequencies (energy / h, in Hz).
"""
import numpy as np
from scipy import constants as const

h, hbar, kB = const.h, const.hbar, const.k
muB = const.physical_constants["Bohr magneton"][0]
gamma_p = const.physical_constants["proton gyromag. ratio"][0]


def spin_matrices(S):
    """Sz, S+ in the basis m = S, S-1, ..., -S."""
    m = S - np.arange(int(round(2 * S)) + 1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def boltzmann(S, beta):
    m = S - np.arange(int(round(2 * S)) + 1)
    p = np.exp(-beta * m)
    return m, p / p.sum()


def hamiltonian(S, nu_e, nu_n, a_hz):
    """Full Hamiltonian / h, flip-flop terms included."""
    sz, sp = spin_matrices(S)
    iz, ip = spin_matrices(0.5)
    one_s, one_i = np.eye(len(sz)), np.eye(2)
    flip = np.kron(sp, ip.T) + np.kron(sp.T, ip)
    return (nu_e * np.kron(sz, one_i) - nu_n * np.kron(one_s, iz)
            + a_hz * (np.kron(sz, iz) + 0.5 * flip))


def mean_nmr_frequency(S, nu_e, nu_n, a_hz, beta):
    """Population-weighted nuclear frequency from exact diagonalization."""
    energy, vec = np.linalg.eigh(hamiltonian(S, nu_e, nu_n, a_hz))
    iz_full = np.kron(np.eye(int(round(2 * S)) + 1), np.diag([0.5, -0.5]))
    iz_mean = np.einsum("ik,ij,jk->k", vec, iz_full, vec)
    m, p = boltzmann(S, beta)
    lines = []
    for k in range(0, len(energy), 2):      # ascending energy: m = -S first
        sign = 1.0 if iz_mean[k] > iz_mean[k + 1] else -1.0
        lines.append(sign * (energy[k + 1] - energy[k]))
    return np.dot(p[::-1], lines)


def master_equation_line(S, nu_e, nu_n, a_hz, beta, T1e):
    """Nuclear coherence eigenvalue (rad/s) of the full quantum Liouvillian."""
    unit = 1e9
    H = 2 * np.pi * hamiltonian(S, nu_e, nu_n, a_hz) / unit
    sp = np.kron(spin_matrices(S)[1], np.eye(2))
    w = 1 / (2 * T1e * unit)
    jumps = [np.sqrt(w * np.exp(-beta / 2)) * sp,
             np.sqrt(w * np.exp(beta / 2)) * sp.T]
    one = np.eye(len(H))
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for J in jumps:
        JJ = J.T @ J
        L = L + np.kron(J, J) - 0.5 * (np.kron(JJ, one) + np.kron(one, JJ.T))
    lam = np.linalg.eigvals(L)
    target = 2j * np.pi * nu_n / unit
    return lam[np.argmin(abs(lam - target))] * unit


def exchange_matrix(S, beta, tau):
    """Secular coherence equation, A > 0; frequencies in units of A/hbar."""
    m, _ = boltzmann(S, beta)
    w = 1 / (2 * tau)
    K = np.zeros((len(m), len(m)))
    for i in range(len(m) - 1):             # state i has the larger m
        strength = S * (S + 1) - m[i] * m[i + 1]
        K[i, i + 1] = w * strength * np.exp(-beta / 2)
        K[i + 1, i] = w * strength * np.exp(beta / 2)
    K -= np.diag(K.sum(axis=0))
    return K - 1j * np.diag(m)


def slow_mode(S, beta, tau):
    lam = np.linalg.eigvals(exchange_matrix(S, beta, tau))
    return lam[np.argmax(lam.real)]


def count_peaks(S, beta, tau):
    L = exchange_matrix(S, beta, tau)
    _, p = boltzmann(S, beta)
    x = np.linspace(-S - 1, S + 1, 7001)
    M = 1j * x[:, None, None] * np.eye(len(p)) - L
    rhs = np.broadcast_to(p.astype(complex)[:, None], (len(x), len(p), 1))
    s = np.linalg.solve(M, rhs)[:, :, 0].sum(axis=1).real
    return int(np.sum((s[1:-1] > s[:-2]) & (s[1:-1] >= s[2:])))


# ---------------- model parameters and derived formulas ----------------
S, g, B, T, a_hz, T1e = 2.5, 2.0, 10.0, 300.0, 1.0e6, 1.0e-10
nu_e = g * muB * B / h
nu_n = gamma_p * B / (2 * np.pi)
beta = g * muB * B / (kB * T)
tau = 2 * np.pi * a_hz * T1e
delta = a_hz * h * g * muB * S * (S + 1) / (3 * hbar * gamma_p * kB * T)
shift_hz = delta * nu_n
m, p = boltzmann(S, beta)
sz_exact = np.dot(p, m)
sz_linear = -beta * S * (S + 1) / 3
R2 = (2 * np.pi * a_hz) ** 2 * T1e * S * (S + 1) / 3

# Thermal average and its first correction, several spins
for spin in (0.5, 1.0, 1.5, 2.5, 3.5):
    b = 0.02
    mm, pp = boltzmann(spin, b)
    series = (-b * spin * (spin + 1) / 3
              * (1 - b**2 * (2 * spin**2 + 2 * spin + 1) / 30))
    assert abs(np.dot(pp, mm) / series - 1) < 1e-6

# Shift from exact diagonalization, all signs of A and gamma.
# Tolerance: neglected saturation of <Sz> is of order beta^2.
for sign_a in (1, -1):
    for sign_g in (1, -1):
        nu = mean_nmr_frequency(S, nu_e, sign_g * nu_n, sign_a * a_hz, beta)
        delta_num = nu / (sign_g * nu_n) - 1
        assert abs(delta_num / (sign_a * sign_g * delta) - 1) < 3e-3

# Flip-flop correction to the mean frequency
nu_mean = mean_nmr_frequency(S, nu_e, nu_n, a_hz, beta)
flip_num = nu_mean - (nu_n - a_hz * sz_exact)
flip_formula = a_hz**2 * S * (S + 1) / (3 * nu_e)
assert abs(flip_num / flip_formula - 1) < 0.01

# Position and width of the collapsed line, full quantum master equation
lam = master_equation_line(S, nu_e, nu_n, a_hz, beta, T1e)
shift_master = lam.imag / (2 * np.pi) - nu_n
assert abs(shift_master / (-a_hz * sz_exact) - 1) < 5e-4
assert abs(shift_master / shift_hz - 1) < 3e-3
assert abs(-lam.real / R2 - 1) < 0.02      # corrections of order beta^2

# S = 1/2: closed forms for the slow mode, and merging of the two maxima
t_half, b_half = 0.6, 0.01
mh, ph = boltzmann(0.5, b_half)
mode = slow_mode(0.5, b_half, t_half)
root = np.sqrt(1 - t_half**2)
assert abs(mode.imag / (-np.dot(ph, mh) / root) - 1) < 2e-4
assert abs(-mode.real / ((1 - root) / (2 * t_half)) - 1) < 2e-4
peaks_above = count_peaks(0.5, 0.0, 1.02 * np.sqrt(2))
peaks_below = count_peaks(0.5, 0.0, 0.98 * np.sqrt(2))
assert peaks_above == 2 and peaks_below == 1

print("INPUT: proton, S = %.1f, g = %.1f" % (S, g))
print("A/h = %.3f MHz, B = %.1f T, T = %.1f K" % (a_hz / 1e6, B, T))
print("T1e = %.1e s" % T1e)
print("proton gamma = %.5e rad/(s T)" % gamma_p)
print("electron frequency g muB B/h = %.3f GHz" % (nu_e / 1e9))
print("bare proton frequency = %.3f MHz" % (nu_n / 1e6))
print("kT/h = %.4f THz" % (kB * T / h / 1e12))
print("beta = g muB B/kT = %.5f" % beta)
print("<Sz> linear = %.6f, full Boltzmann = %.6f" % (sz_linear, sz_exact))
print("relative saturation correction = %.3e" % (sz_exact / sz_linear - 1))
print("RESULT contact shift = %.2f ppm = %.2f kHz"
      % (delta * 1e6, shift_hz / 1e3))
print("shift, master equation = %.2f kHz" % (shift_master / 1e3))
print("|A| T1e/hbar = %.3e" % tau)
print("R2 formula = %.4e 1/s, master equation = %.4e 1/s" % (R2, -lam.real))
print("full width at half maximum R2/pi = %.3f kHz" % (R2 / np.pi / 1e3))
print("R2/(shift in rad/s) = %.4f" % (R2 / (2 * np.pi * shift_hz)))
print("flip-flop shift: diagonalization %.2f Hz, formula %.2f Hz"
      % (flip_num, flip_formula))
print("|A| kT/(g muB B)^2 = %.3e" % (a_hz * kB * T / h / nu_e**2))
print("T1e at which |A| T1e/hbar = 1: %.3e s" % (1 / (2 * np.pi * a_hz)))
print("T1e at which |A| T1e/hbar = beta: %.3e s"
      % (beta / (2 * np.pi * a_hz)))
print("S=1/2 maxima at |A|T1e/hbar = %.3f: %d; at %.3f: %d"
      % (1.02 * np.sqrt(2), peaks_above, 0.98 * np.sqrt(2), peaks_below))
print("SCAN for S = 5/2 (secular exchange equation, S+/S- jumps; one maximum alone is not yet collapse)")
for time in (1e-4, 1e-5, 1e-6, 1e-7, 1e-8, 1e-9, 1e-10):
    t = 2 * np.pi * a_hz * time
    n = count_peaks(S, beta, t)
    text = "T1e = %.0e s, |A|T1e/hbar = %.3e, maxima = %d" % (time, t, n)
    if time > 5e-5:
        assert n == 6
    if time < 2e-8:
        assert n == 1
        mode = slow_mode(S, beta, t)
        text += ", shift %.2f kHz, FWHM %.2f kHz" % (
            mode.imag * a_hz / 1e3, -2 * mode.real * a_hz / 1e3)
    if time < 2e-9:
        assert abs(mode.imag * a_hz / shift_hz - 1) < 3e-3
        assert abs(-mode.real / (t * S * (S + 1) / 3) - 1) < 0.02
    print(text)

print("PASS")
```

Printed output:

```
INPUT: proton, S = 2.5, g = 2.0
A/h = 1.000 MHz, B = 10.0 T, T = 300.0 K
T1e = 1.0e-10 s
proton gamma = 2.67522e+08 rad/(s T)
electron frequency g muB B/h = 279.925 GHz
bare proton frequency = 425.775 MHz
kT/h = 6.2510 THz
beta = g muB B/kT = 0.04478
<Sz> linear = -0.130611, full Boltzmann = -0.130450
relative saturation correction = -1.234e-03
RESULT contact shift = 306.76 ppm = 130.61 kHz
shift, master equation = 130.46 kHz
|A| T1e/hbar = 6.283e-04
R2 formula = 1.1515e+04 1/s, master equation = 1.1449e+04 1/s
full width at half maximum R2/pi = 3.665 kHz
R2/(shift in rad/s) = 0.0140
flip-flop shift: diagonalization 10.39 Hz, formula 10.42 Hz
|A| kT/(g muB B)^2 = 7.977e-05
T1e at which |A| T1e/hbar = 1: 1.592e-07 s
T1e at which |A| T1e/hbar = beta: 7.127e-09 s
S=1/2 maxima at |A|T1e/hbar = 1.442: 2; at 1.386: 1
SCAN for S = 5/2 (secular exchange equation, S+/S- jumps; one maximum alone is not yet collapse)
T1e = 1e-04 s, |A|T1e/hbar = 6.283e+02, maxima = 6
T1e = 1e-05 s, |A|T1e/hbar = 6.283e+01, maxima = 6
T1e = 1e-06 s, |A|T1e/hbar = 6.283e+00, maxima = 3
T1e = 1e-07 s, |A|T1e/hbar = 6.283e-01, maxima = 1
T1e = 1e-08 s, |A|T1e/hbar = 6.283e-02, maxima = 1, shift 132.77 kHz, FWHM 367.56 kHz
T1e = 1e-09 s, |A|T1e/hbar = 6.283e-03, maxima = 1, shift 130.47 kHz, FWHM 36.45 kHz
T1e = 1e-10 s, |A|T1e/hbar = 6.283e-04, maxima = 1, shift 130.45 kHz, FWHM 3.64 kHz
PASS
```
